## Appendix: Correlation length of the two-dimensional quantum antiferromagnet

### A.1 Premises and conventions

The staggered moment of a square-lattice antiferromagnet points along a unit vector $\mathbf n$ that varies slowly in space and imaginary time. At temperature $T$ its weight is $e^{-\mathcal S}$. With $\tau=c\times$(imaginary time) and $L=\hbar c/kT$,

$$\mathcal S=\frac{1}{2G}\int_0^L d\tau\int d^dx\,\left[(\nabla\mathbf n)^2+(\partial_\tau\mathbf n)^2\right],\qquad G=\frac{\hbar c}{\rho_s}. \tag{A1}$$

Here $\rho_s$ is the spin stiffness and $c$ the spin-wave velocity, both at $T=0$. The field is periodic in $\tau$. The premises are:

- The action (A1) holds: anisotropy, coupling between layers and terms with more derivatives are left out.
- The ratio $t=G/L=kT/\rho_s$ is small, and results are expanded in it.
- Integrals are regularised dimensionally, $d=2-\epsilon$ with $\epsilon\to0$ at the end, so integrals without a scale vanish. At $T=0$ all massless loop corrections vanish for this reason, and $\rho_s$ and $c$ in (A1) are the physical values.

The correlation length $\xi$ is defined by the decay $e^{-r/\xi}$ of the spin correlations, up to powers of $r$. It is the inverse mass gap of the two-dimensional theory derived next.

### A.2 Reduction to a classical model

Fourier components in $\tau$ have frequencies $\omega_n=2\pi n/L$. Those with $n\neq0$ are massive, with correlations confined to lengths of order $L$. At longer distances the field with $n=0$ remains, and symmetry fixes its two-derivative action:

$$\mathcal S_2=\frac1{2g_B}\int d^dx\,(\nabla\mathbf n)^2. \tag{A2}$$

Terms with four derivatives change results at the scale $\xi$ by a relative amount of order $(L/\xi)^2$, up to powers of $t$. By the result (A15) this is exponentially small in $1/t$.

The coupling $g_B$ follows from the response to a uniform twist, $\partial_x\mathbf n\to\partial_x\mathbf n+h\,\mathbf e_3\times\mathbf n$. In (A2) the $h^2$ coefficient of $-\ln Z$ per area is $1/(2g_B)$, since its loop corrections, expanded in $h$ before integration, have no scale. In (A1) the same expansion treats the infrared region identically. With $V$ the volume of the slab, matching gives

$$\frac1{g_B}=L\left[\frac1G\langle1-n_3^2\rangle-\frac{1}{G^2V}\left\langle\Big(\int J\Big)^2\right\rangle\right],\quad J=n_1\partial_xn_2-n_2\partial_xn_1. \tag{A3}$$

### A.3 Two-loop expansion

Write $\mathbf n=(\sqrt{1-\pi^2},\pi_1,\pi_2)$. The leading propagator is $\langle\pi_a\pi_b\rangle=G\delta_{ab}D$ with $-\partial^2D=\delta$. Define

$$A=L\,D(0)=\sum_n\int\!\frac{d^dk}{(2\pi)^d}\frac1{k^2+\omega_n^2}. \tag{A4}$$

**First term.** The quartic action is $(1/2G)\int(\pi\cdot\partial\pi)^2$. Contracting two of its fields gives $\tfrac12D(0)(\partial\pi)^2$; the other contraction and the measure are proportional to $\delta(0)=0$. The propagator is thereby multiplied by $1-GD(0)$, so

$$\langle n_3^2\rangle=GD(0)-G^2D(0)^2+O(G^3).$$

**Second term.** To third order, $J=\partial_x\pi_1-\tfrac12\pi^2\partial_x\pi_1+\pi_1\,\pi\cdot\partial_x\pi$. After integration by parts and removal of total derivatives, $\int J=-\int\pi_2^2\,\partial_x\pi_1$. Wick's theorem gives

$$\frac1V\left\langle\Big(\int J\Big)^2\right\rangle=2G^3\int D^2(-\partial_x^2D).$$

The $d$ spatial directions are equivalent and $-\nabla^2D=\delta+\partial_\tau^2D$. Hence

$$L^2\!\int D^2(-\partial_x^2D)=\frac{A^2-C}{d},\qquad C=L^2\!\int D^2(-\partial_\tau^2D). \tag{A5}$$

**The integral $C$.** In Fourier space $C=\sum\omega_1^2\,I$, summed over frequencies with $\omega_1+\omega_2+\omega_3=0$, where

$$I=\int\!\!\int\frac{1}{D_1D_2D_3},\qquad D_i=k_i^2+\omega_i^2,\quad \mathbf k_1+\mathbf k_2+\mathbf k_3=0,$$

with the measure of (A4) for each of the two independent momenta. Let $I_i$ be $I$ with $D_i$ squared, and let $T_i=\int D_i^{-1}$, so that $\int D_i^{-2}=(1-\tfrac d2)T_i/\omega_i^2$. The integral of $\partial_{\mathbf k_1}\!\cdot\left[\mathbf k_1/(D_1D_2D_3)\right]$ at fixed $\mathbf k_2$ vanishes. Expressing the scalar products through the $D_i$, and using $\omega_1^2+\omega_3^2-\omega_2^2=-2\omega_1\omega_3$, one finds

$$(d-3)I+2\omega_1^2I_1-2\omega_1\omega_3I_3=\Big(1-\frac d2\Big)\frac{T_3(T_2-T_1)}{\omega_3^2}. \tag{A6}$$

Multiply (A6) by $\omega_3$, multiply its copy with $1\leftrightarrow3$ by $\omega_1$, and add. $I_1$ and $I_3$ cancel. Division by $\omega_1+\omega_3=-\omega_2$ leaves

$$I=\frac{d-2}{2(d-3)}\left[\frac{T_1T_2}{\omega_1\omega_2}+\frac{T_2T_3}{\omega_2\omega_3}+\frac{T_3T_1}{\omega_3\omega_1}\right]. \tag{A7}$$

If $\omega_2=0$ or $\omega_3=0$, the corresponding $T_i$ vanishes. The identity obtained by differentiating with respect to the momentum of zero frequency then gives (A7) without the terms containing that $T_i$. The case $\omega_1=0$ has zero weight in $C$.

For $d<0$ the frequency sums converge absolutely and can be rearranged; the result is then continued in $d$. After multiplication by $\omega_1^2$, the first and third terms of (A7) are odd in an independent frequency and sum to zero. In the second, $\omega_1^2=\omega_2^2+\omega_3^2+2\omega_2\omega_3$, and the last part alone survives. Therefore

$$C=\frac{d-2}{d-3}A^2. \tag{A8}$$

Inserting everything in (A3) gives

$$\frac1{g_B}=\frac1t-A+t\,f\,A^2+O(t^2),\qquad f=\frac{(d-1)(d-2)}{d(d-3)}. \tag{A9}$$

### A.4 Renormalised coupling at the thermal scale

The momentum integral in (A4) is $\Gamma(1-\tfrac d2)(4\pi)^{-d/2}|\omega_n|^{d-2}$, and the term $n=0$ vanishes. The sum over $n$ gives

$$A=\frac{2\,\Gamma(\epsilon/2)}{(4\pi)^{1-\epsilon/2}}\left(\frac{2\pi}{L}\right)^{-\epsilon}\zeta(\epsilon).$$

In the modified minimal subtraction scheme ($\overline{\rm MS}$), with $M=(\mu^2e^{\gamma}/4\pi)^{\epsilon/2}$ and $\gamma$ Euler's constant, the renormalised coupling $g(\mu)$ is defined by

$$\frac{M}{g_B}=\frac1g+\frac1{2\pi\epsilon}+\frac{g}{8\pi^2\epsilon}+O(g^2). \tag{A10}$$

Choose $\mu=1/L=kT/\hbar c$. From $\zeta(0)=-\tfrac12$ and $\zeta'(0)=-\tfrac12\ln2\pi$,

$$MA=-\frac1{2\pi\epsilon}+O(\epsilon),\qquad f\,(MA)^2=\frac1{8\pi^2\epsilon}-\frac3{16\pi^2}+O(\epsilon).$$

The constant term in $MA$ is zero, so at $\mu=kT/\hbar c$ the $\overline{\rm MS}$ coupling equals $t$ with no one-loop correction. Multiply (A9) by $M$. The poles agree with those in (A10), which confirms its two coefficients, and as $\epsilon\to0$

$$\frac1{g(1/L)}=\frac1t-\frac{3t}{16\pi^2}+O(t^2). \tag{A11}$$

### A.5 Flow and mass gap

Since $g_B$ does not depend on $\mu$, the poles in (A10) fix the first two terms of the flow. The third is the known three-loop $\overline{\rm MS}$ coefficient of the O(3) model (Hikami and Brézin). In terms of $v=2\pi/g$,

$$\frac{dv}{d\ln\mu}=1+\frac1v+\frac5{4v^2}+O(v^{-3}). \tag{A12}$$

Inverting the right-hand side gives $d\ln\mu/dv=1-1/v-1/(4v^2)+O(v^{-3})$. Integration yields

$$\ln\frac{\mu}{\Lambda}=v-\ln v+\frac1{4v}+O(v^{-2}). \tag{A13}$$

The integration constant defines the scale $\Lambda$: it is chosen so that no constant stands on the right.

The Bethe-ansatz result of Hasenfratz, Maggiore and Niedermayer for the O(3) model in this convention is $1/\xi=(8/e)\Lambda$. With (A13) at $\mu=1/L$,

$$\xi=\frac e8\,\frac{\hbar c}{kT}\,\frac1v\,e^{v}\left[1+\frac1{4v}+O(v^{-2})\right]. \tag{A14}$$

Let $y=kT/(2\pi\rho_s)=t/2\pi$. Equation (A11) becomes $v=1/y-3y/4+O(y^2)$, so $e^v=e^{1/y}(1-3y/4)$ and $1/v=y$ to the required order. The corrections add to $-3y/4+y/4=-y/2$, and

$$\boxed{\;\xi=\frac e8\,\frac{\hbar c}{2\pi\rho_s}\,e^{2\pi\rho_s/kT}\left[1-\frac{kT}{4\pi\rho_s}+O\!\left(\frac{kT}{\rho_s}\right)^{2}\right]\;} \tag{A15}$$

The factor $1/v\propto T$ from the two-loop flow cancels the $1/T$ of the thermal length, so the prefactor of the exponential tends to a constant as $T\to0$.

### A.6 Structure factor at the ordering vector

Let $M_0$ be the staggered moment per site at $T=0$ in units of $\hbar$, and $a$ the lattice constant. The equal-time structure factor at the ordering vector $\mathbf Q$ is

$$S(\mathbf Q)=\sum_{\mathbf r}e^{i\mathbf Q\cdot\mathbf r}\langle\mathbf S_0\cdot\mathbf S_{\mathbf r}\rangle=\frac{M_0^2}{a^2}\int d^2x\,\langle\mathbf n(\mathbf x)\cdot\mathbf n(0)\rangle .$$

Write $\mathbf n=\zeta_\mu\mathbf n_\mu$ at long distances, where $\mathbf n_\mu$ is the field renormalised at $\mu$. To one loop the squared amplitude is $1-\langle\pi^2\rangle=1-2tA$. Without its pole it is $\zeta_\mu^2=1+(t/\pi)\ln(\mu L)$. Together with the leading flow of $g$ this gives

$$\frac{d\ln\zeta_\mu^2}{d\ln\mu}=\frac g\pi,\qquad \frac{dg}{d\ln\mu}=-\frac{g^2}{2\pi},\qquad \frac{d\ln\zeta_\mu^2}{dg}=-\frac2g+O(1). \tag{A16}$$

At $\mu=1/L$, $g=t$ and $\zeta_\mu^2=1$ to leading order. At $\mu=1/\xi$ the ratio $\mu/\Lambda$ is the pure number $8/e$, so $g$ is a pure number too. Integrating (A16) between these scales gives $\zeta_{1/\xi}^2$ proportional to $t^2$; the higher terms at the lower scale contribute a number independent of $T$. The integrated correlator of $\mathbf n_{1/\xi}$ is a number times $\xi^2$ on dimensional grounds. Hence, with a pure number $K$ that this argument leaves undetermined,

$$S(\mathbf Q)=K\,\frac{M_0^2}{a^2}\left(\frac{kT}{\rho_s}\right)^2\xi^2\left[1+O\!\left(\frac{kT}{\rho_s}\right)\right]. \tag{A17}$$

The components with $n\neq0$ are correlated over lengths of order $L$ and add a part smaller by $(L/\xi)^2$, up to powers of $t$.

### A.7 Illustration: a model spin-1 layer

Consider a model square lattice of spins $S=1$ with isotropic exchange $J\,\mathbf S_i\cdot\mathbf S_j$, each nearest-neighbour bond counted once. Its parameters are taken at leading order in $1/S$, which is a further premise.

A slow rotation of the staggered moment costs $\tfrac12JS^2(\nabla\mathbf n)^2$ per area, so $\rho_s=JS^2$. A uniform transverse component $m$ per site costs $4Jm^2$. Rotation at angular frequency $\Omega$ adds $-\hbar\Omega m$, and the minimum lies at $m=\hbar\Omega/8J$. The resulting kinetic term $(\hbar\Omega)^2/16J$ per site must equal $\rho_sa^2\Omega^2/2c^2$, which gives

$$\hbar c=2\sqrt2\,JSa. \tag{A18}$$

Take an assumed exchange $J$ = 10 meV, an assumed lattice constant $a$ = 0.4 nm and a temperature of 80 K. Then:

| Quantity | Value |
|---|---|
| $\rho_s$ | 10.0 meV |
| $\hbar c$ | 11.3 meV nm |
| $kT/2\pi\rho_s$ | 0.110 |
| $L=\hbar c/kT$ | 1.64 nm |
| $1-kT/4\pi\rho_s$ | 0.945 |
| $\xi$ from (A15) | 525 nm |

The model layer thus has a correlation length of 1310 lattice constants. The lengths are ordered as $a<L<\xi$.